# Fitting Spin-Orbit Torque Against Thickness When Resistivity Varies: verification in Python

```python
"""Damping-like torque of a heavy-metal film with depth-dependent resistivity.

Result under test: if rho(z)*lambda(z) = K everywhere and the spin Hall
conductivity A is uniform, the torque per unit field is
    xi_E(d) = A*(1 - sech(R(d)/K)),  R(d) = integral of rho from 0 to d,
for a transparent interface. Fits with a constant diffusion length are biased.

Symbols: d film thickness (nm); rho local resistivity (microohm cm);
lambda spin diffusion length (nm); K their product (microohm cm nm, equal to
0.01 fOhm m^2); A and xi_E in 1e5/(ohm m); g interface spin conductance,
defined by spin current = g * spin potential, in 1/(microohm cm nm);
sheet conductance G(d) = integral of 1/rho, in nm/(microohm cm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, least_squares, minimize_scalar

RHO_B, RHO_S, DEPTH = 20.0, 60.0, 2.5
K_TRUE, A_TRUE = 80.0, 4.0
LAM_B = K_TRUE / RHO_B
TO_FOHM = 0.01
d = np.array([1.0, 1.5, 2.0, 3.0, 4.0, 5.0, 6.0, 8.0, 10.0, 15.0])


def rho_local(z):
    return RHO_B + (RHO_S - RHO_B) * np.exp(-z / DEPTH)


def sheet_conductance(t, rb, rs, ell):
    return t / rb + ell / rb * np.log((rb + (rs - rb) * np.exp(-t / ell)) / rs)


def resistivity_integral(t, rb, rs, ell):
    return rb * t + (rs - rb) * ell * (1 - np.exp(-t / ell))


def uniform_source(z):
    return A_TRUE + 0 * z


def solve_torque(t, rho, lam, source=uniform_source, g=1e8, n=3000):
    """Finite-volume drift-diffusion; ferromagnet at z=t, free face at z=0."""
    h = t / n
    z = np.linspace(0, t, n + 1)
    mid = z[:-1] + h / 2
    link = 1 / (rho(mid) * h)
    src = source(mid)
    volume = np.full(n + 1, h)
    volume[[0, -1]] = h / 2
    loss = volume / (rho(z) * lam(z) ** 2)
    diag = loss.copy()
    diag[:-1] += link
    diag[1:] += link
    diag[-1] += g
    rhs = np.zeros(n + 1)
    rhs[:-1] -= src
    rhs[1:] += src
    band = np.zeros((3, n + 1))
    band[0, 1:] = -link
    band[1] = diag
    band[2, :-1] = -link
    mu = solve_banded((1, 1), band, rhs)
    return -np.sum(loss * mu)


def fit_saturation(x, y):
    """Least-squares amplitude a and scale k of a*(1-sech(x/k))."""
    trial = np.geomspace(x.min() / 5, 2 * x.max(), 60)
    shapes = 1 - 1 / np.cosh(x[None, :] / trial[:, None])
    amp = shapes @ y / np.sum(shapes ** 2, axis=1)
    rss = np.sum((amp[:, None] * shapes - y) ** 2, axis=1)
    best = np.argmin(rss)

    def residual(p):
        return p[0] * (1 - 1 / np.cosh(x / np.exp(p[1]))) - y

    def jacobian(p):
        u = x / np.exp(p[1])
        return np.column_stack((1 - 1 / np.cosh(u),
                                -p[0] * u * np.tanh(u) / np.cosh(u)))

    sol = least_squares(residual, [amp[best], np.log(trial[best])],
                        jac=jacobian, method="lm",
                        xtol=1e-13, ftol=1e-13, gtol=1e-13)
    return sol.x[0], np.exp(sol.x[1])


def fit_profile(t, conductance):
    """Recover bulk and initial resistivity and decay depth."""
    low, high = np.log([8.0, 15.0, 0.4]), np.log([45.0, 250.0, 12.0])
    sol = least_squares(
        lambda p: np.log(sheet_conductance(t, *np.exp(p)) / conductance),
        np.log([25.0, 45.0, 3.0]), bounds=(low, high),
        xtol=1e-12, ftol=1e-12, gtol=1e-12)
    return np.exp(sol.x)


def lam_local(z):
    return K_TRUE / rho_local(z)


# Exact rescaling, also for a non-monotonic profile, both stacking orders
# and a finite interface conductance.
def rho_bumpy(z):
    return 30 + 15 * np.sin(1.3 * z) + 2 * z


for thickness in (1.5, 5.0):
    s_total = quad(rho_bumpy, 0, thickness)[0] / K_TRUE
    for g_test in (1e8, 0.02):
        expected = A_TRUE * (1 - 1 / np.cosh(s_total))
        expected /= 1 + np.tanh(s_total) / (g_test * K_TRUE)
        for profile in (rho_bumpy, lambda z: rho_bumpy(thickness - z)):
            value = solve_torque(thickness, profile,
                                 lambda z: K_TRUE / profile(z), g=g_test)
            assert abs(value - expected) < 2e-5 * A_TRUE

# The rescaling needs the constant product: constant length, varying rho.
lam_fixed = 2.5
graded = solve_torque(4.0, rho_local, lambda z: lam_fixed + 0 * z)
uniform_law = A_TRUE * (1 - 1 / np.cosh(4.0 / lam_fixed))
assert abs(graded / uniform_law - 1) > 0.01

# Synthetic data from the defining equations.
G_data = np.array([quad(lambda z: 1 / rho_local(z), 0, t)[0] for t in d])
R_quad = np.array([quad(rho_local, 0, t)[0] for t in d])
xi_data = np.array([solve_torque(t, rho_local, lam_local) for t in d])
rho_film = d / G_data

# Two-stage fit with rescaled length.
profile_fit = fit_profile(d, G_data)
R_fit = resistivity_integral(d, *profile_fit)
assert np.allclose(profile_fit, [RHO_B, RHO_S, DEPTH], rtol=1e-4)
assert np.allclose(R_fit, R_quad, rtol=1e-5)
A_fit, K_fit = fit_saturation(R_fit, xi_data)
assert abs(K_fit / K_TRUE - 1) < 1e-4 and abs(A_fit / A_TRUE - 1) < 1e-4

# Lower bound on R from exact conductance increments, for any local
# resistivity profile that stays the same in every film of the series.
steps_d = np.diff(np.r_[0, d])
steps_G = np.diff(np.r_[0, G_data])
R_bound = np.cumsum(steps_d ** 2 / steps_G)
assert np.all(R_bound <= R_quad)
A_bin, K_bin = fit_saturation(R_bound, xi_data)

# Constant-length fits of torque per field and of torque per current density.
A_con, lam_con = fit_saturation(d, xi_data)
xi_con = A_con * (1 - 1 / np.cosh(d / lam_con))
assert lam_con < LAM_B
xi_j = xi_data * rho_film * 1e-3
angle_con, lam_j = fit_saturation(d, xi_j)
angle_bulk = A_TRUE * RHO_B * 1e-3

# Known plateau: the fitted length is bracketed by the single-film lengths.
single = d * K_TRUE / R_quad
known = minimize_scalar(
    lambda v: np.sum((A_TRUE * (1 - 1 / np.cosh(d / v)) - xi_data) ** 2),
    bounds=(0.3, 12), method="bounded", options={"xatol": 1e-9}).x
assert single.min() < known < single.max()

# First-order bias against full nonlinear fits at small resistivity contrast.
x = d / LAM_B
shape = 1 - 1 / np.cosh(x)
xfp = x * np.tanh(x) / np.cosh(x)
excess = DEPTH * (1 - np.exp(-d / DEPTH)) / d
slope_free = np.linalg.lstsq(np.column_stack((shape, -xfp)),
                             xfp * excess, rcond=None)[0][1]
slope_known = -np.sum(xfp ** 2 * excess) / np.sum(xfp ** 2)


def weak_data(eps):
    integral = np.array([quad(lambda z: RHO_B * (1 + eps * np.exp(-z / DEPTH)),
                              0, t)[0] for t in d])
    return A_TRUE * (1 - 1 / np.cosh(integral / K_TRUE))


def known_plateau_log_length(y):
    return least_squares(
        lambda p: A_TRUE * (1 - 1 / np.cosh(d / np.exp(p[0]))) - y,
        [np.log(LAM_B)], jac="3-point", xtol=1e-13, ftol=1e-13,
        gtol=1e-13).x[0]


eps = 0.01
plus, minus = weak_data(eps), weak_data(-eps)
slope_num = np.log(fit_saturation(d, plus)[1]
                   / fit_saturation(d, minus)[1]) / (2 * eps)
slope_known_num = (known_plateau_log_length(plus)
                   - known_plateau_log_length(minus)) / (2 * eps)
assert abs(slope_num - slope_free) < 3e-3 * abs(slope_free)
assert abs(slope_known_num - slope_known) < 3e-3 * abs(slope_known)
contrast = RHO_S / RHO_B - 1
lam_linear = LAM_B * (1 + contrast * slope_free)

# Statistical error: linear covariance against simulated noisy data.
noise_xi, noise_G, draws = 0.1, 0.01, 200
u = R_quad / K_TRUE
J = np.column_stack((1 - 1 / np.cosh(u),
                     -A_TRUE * u * np.tanh(u) / np.cosh(u)))
sd_linear = K_TRUE * noise_xi * np.sqrt(np.linalg.inv(J.T @ J)[1, 1])
rng = np.random.default_rng(7)
sample = []
for _ in range(draws):
    y = xi_data + noise_xi * rng.standard_normal(d.size)
    prof = fit_profile(d, G_data * (1 + noise_G * rng.standard_normal(d.size)))
    k_noisy = fit_saturation(resistivity_integral(d, *prof), y)[1]
    sample.append((fit_saturation(R_quad, y)[1], k_noisy,
                   k_noisy / prof[0], fit_saturation(d, y)[1]))
sample = np.array(sample)
mean, sd = sample.mean(axis=0), sample.std(axis=0, ddof=1)
assert abs(sd[0] / sd_linear - 1) < 0.25   # sampling error of sd is about 5%
assert abs(mean[2] - LAM_B) < sd[2]

# Consequence for a clean uniform 4 nm film of bulk resistivity.
clean_true = solve_torque(4.0, lambda z: RHO_B + 0 * z, lambda z: LAM_B + 0 * z)
clean_con = A_con * (1 - 1 / np.cosh(4.0 / lam_con))

# Neglected effects: change the data or the reading, keep the simple fit.
g_real = 0.02
heat = 2.0
offset = 0.2
xi_g = np.array([solve_torque(t, rho_local, lam_local, g=g_real) for t in d])
xi_angle = np.array([solve_torque(
    t, rho_local, lam_local,
    source=lambda z: A_TRUE * RHO_B / rho_local(z)) for t in d])
xi_hot = np.array([solve_torque(
    t, lambda z: rho_local(z) + heat,
    lambda z: K_TRUE / (rho_local(z) + heat)) for t in d])
neglected = [
    ("finite interface conductance", fit_saturation(R_quad, xi_g)),
    ("constant spin Hall angle", fit_saturation(R_quad, xi_angle)),
    ("rho uniform in each film", fit_saturation(d * rho_film, xi_data)),
    ("interface torque offset", fit_saturation(R_quad, xi_data + offset)),
    ("heating in torque run", fit_saturation(R_quad, xi_hot)),
]

# Mean free path (free electrons) and decay length beyond diffusion.
density = 6e28
rho_mfp = (const.hbar * (3 * np.pi ** 2) ** (1 / 3)
           / (const.e ** 2 * density ** (2 / 3)))
ratio = rho_mfp / (K_TRUE * 1e-17)
survive = 1 - ratio ** 2 / 3
kappa = brentq(lambda q: survive * np.arctanh(q) / q - 1, 1e-6, 1 - 1e-12)
nodes, weights = np.polynomial.legendre.leggauss(64)
operator = (np.eye(64) - survive / 2 * np.tile(weights, (64, 1)))
eigen = np.linalg.eigvals(operator / nodes[:, None]).real
assert abs(eigen[eigen > 0].min() / kappa - 1) < 1e-4
decay_ratio = ratio / kappa

print(f"bulk, initial resistivity: {RHO_B:.0f}, {RHO_S:.0f} microohm cm")
print(f"profile depth L: {DEPTH:.1f} nm")
print(f"true K: {K_TRUE*TO_FOHM:.3f} fOhm m^2; true A: {A_TRUE:.2f}e5 /(ohm m)")
print(f"true lambda, bulk and initial: {LAM_B:.3f}, {K_TRUE/RHO_S:.3f} nm")
print("d nm | rho_film microohm cm | S | d/S nm | xi_E, const fit 1e5/(ohm m)")
for row in zip(d, rho_film, R_quad / K_TRUE, single, xi_data, xi_con):
    print("%5.1f %7.2f %7.4f %7.3f %7.4f %7.4f" % row)
print("fitted rho_b, rho_s (microohm cm), L (nm): %.3f %.3f %.4f"
      % tuple(profile_fit))
print(f"rescaled fit: K {K_fit*TO_FOHM:.4f} fOhm m^2, A {A_fit:.4f}e5 /(ohm m)")
print(f"rescaled fit: bulk lambda {K_fit/profile_fit[0]:.4f} nm")
print(f"R(15 nm) true, bound: {R_quad[-1]*TO_FOHM:.4f}, "
      f"{R_bound[-1]*TO_FOHM:.4f} fOhm m^2")
print(f"fit with bound: K {K_bin*TO_FOHM:.4f} fOhm m^2, "
      f"A {A_bin:.4f}e5 /(ohm m)")
print(f"constant-length fit: lambda {lam_con:.3f} nm, A {A_con:.3f}e5 /(ohm m)")
print(f"  bias of lambda against bulk: {100*(lam_con/LAM_B-1):.1f} %")
print(f"  bias of A: {100*(A_con/A_TRUE-1):.1f} %")
print(f"  K inferred as lambda*rho_b: {lam_con*RHO_B*TO_FOHM:.3f} fOhm m^2")
print(f"  rms, max misfit: {np.sqrt(np.mean((xi_con-xi_data)**2)):.4f}, "
      f"{np.max(abs(xi_con-xi_data)):.4f} e5 /(ohm m)")
print(f"known-plateau constant fit: lambda {known:.3f} nm")
print(f"per-current constant fit: lambda {lam_j:.3f} nm, angle {angle_con:.4f}")
print(f"true bulk angle A*rho_b: {angle_bulk:.4f}")
print(f"bias slope, free plateau: formula {slope_free:.4f}, fits {slope_num:.4f}")
print(f"bias slope, known plateau: formula {slope_known:.4f}, "
      f"fits {slope_known_num:.4f}")
print(f"contrast eps {contrast:.1f}: linear lambda estimate {lam_linear:.3f} nm")
print(f"noise: torque {noise_xi:.2f}e5 /(ohm m), conductance {100*noise_G:.0f} %, "
      f"{draws} draws")
print(f"sd of K, exact R: linear {sd_linear*TO_FOHM:.4f}, "
      f"simulated {sd[0]*TO_FOHM:.4f} fOhm m^2")
print(f"full fit: K {mean[1]*TO_FOHM:.4f} +- {sd[1]*TO_FOHM:.4f} fOhm m^2")
print(f"full fit: bulk lambda {mean[2]:.3f} +- {sd[2]:.3f} nm")
print(f"constant fit: lambda {mean[3]:.3f} +- {sd[3]:.3f} nm")
print(f"clean 4 nm film: true {clean_true:.3f}, constant fit {clean_con:.3f} "
      "e5 /(ohm m)")
print(f"lambda fixed {lam_fixed} nm, graded rho, 4 nm: solved {graded:.3f}, "
      f"sech law {uniform_law:.3f} e5 /(ohm m)")
print(f"neglected: g {g_real*1e17:.1e} /(ohm m^2), g*K {g_real*K_TRUE:.2f}, "
      f"offset {offset:.1f}e5 /(ohm m), heating {heat:.0f} microohm cm")
for label, (amplitude, product) in neglected:
    print(f"  {label}: K {product*TO_FOHM:.3f} fOhm m^2, "
          f"A {amplitude:.3f}e5 /(ohm m)")
print(f"carrier density {density:.0e} /m^3: rho*mfp {rho_mfp*1e15:.3f} fOhm m^2")
print(f"mfp/lambda {ratio:.3f}; kinetic/diffusive decay length {decay_ratio:.3f}")
print("OK")
```

Printed output:

```
bulk, initial resistivity: 20, 60 microohm cm
profile depth L: 2.5 nm
true K: 0.800 fOhm m^2; true A: 4.00e5 /(ohm m)
true lambda, bulk and initial: 4.000, 1.333 nm
d nm | rho_film microohm cm | S | d/S nm | xi_E, const fit 1e5/(ohm m)
  1.0   52.70  0.6621   1.510  0.7408  0.5898
  1.5   49.55  0.9390   1.597  1.2867  1.1380
  2.0   46.71  1.1883   1.683  1.7693  1.6840
  3.0   41.89  1.6235   1.848  2.4814  2.5460
  4.0   38.07  1.9976   2.002  2.9344  3.0745
  5.0   35.06  2.3308   2.145  3.2296  3.3739
  6.0   32.69  2.6366   2.276  3.4301  3.5394
  8.0   29.36  3.1990   2.501  3.6741  3.6801
 10.0   27.24  3.7271   2.683  3.8076  3.7223
 15.0   24.46  4.9969   3.002  3.9459  3.7395
fitted rho_b, rho_s (microohm cm), L (nm): 20.000 60.000 2.5000
rescaled fit: K 0.8000 fOhm m^2, A 4.0000e5 /(ohm m)
rescaled fit: bulk lambda 4.0000 nm
R(15 nm) true, bound: 3.9975, 3.9924 fOhm m^2
fit with bound: K 0.7970 fOhm m^2, A 3.9982e5 /(ohm m)
constant-length fit: lambda 1.659 nm, A 3.740e5 /(ohm m)
  bias of lambda against bulk: -58.5 %
  bias of A: -6.5 %
  K inferred as lambda*rho_b: 0.332 fOhm m^2
  rms, max misfit: 0.1260, 0.2064 e5 /(ohm m)
known-plateau constant fit: lambda 1.848 nm
per-current constant fit: lambda 0.947 nm, angle 0.1086
true bulk angle A*rho_b: 0.0800
bias slope, free plateau: formula -0.5382, fits -0.5382
bias slope, known plateau: formula -0.4081, fits -0.4081
contrast eps 2.0: linear lambda estimate -0.305 nm
noise: torque 0.10e5 /(ohm m), conductance 1 %, 200 draws
sd of K, exact R: linear 0.0252, simulated 0.0229 fOhm m^2
full fit: K 0.7977 +- 0.0232 fOhm m^2
full fit: bulk lambda 3.978 +- 0.128 nm
constant fit: lambda 1.653 +- 0.056 nm
clean 4 nm film: true 1.408, constant fit 3.074 e5 /(ohm m)
lambda fixed 2.5 nm, graded rho, 4 nm: solved 2.208, sech law 2.448 e5 /(ohm m)
neglected: g 2.0e+15 /(ohm m^2), g*K 1.60, offset 0.2e5 /(ohm m), heating 2 microohm cm
  finite interface conductance: K 0.750 fOhm m^2, A 2.424e5 /(ohm m)
  constant spin Hall angle: K 1.457 fOhm m^2, A 4.326e5 /(ohm m)
  rho uniform in each film: K 0.789 fOhm m^2, A 4.071e5 /(ohm m)
  interface torque offset: K 0.754 fOhm m^2, A 4.151e5 /(ohm m)
  heating in torque run: K 0.769 fOhm m^2, A 4.018e5 /(ohm m)
carrier density 6e+28 /m^3: rho*mfp 0.829 fOhm m^2
mfp/lambda 1.037; kinetic/diffusive decay length 1.180
OK
```
